# The strontium window of SrTiO3 at fixed oxygen chemical potential: test program

```python
"""
Result under test: at fixed oxygen chemical potential, the strontium window
of SrTiO3 bounded by SrO and TiO2 has the width
    W = H(SrO) + H(TiO2) - H(SrTiO3) = -(enthalpy of SrO + TiO2 -> SrTiO3).
H = formation enthalpy per formula unit (eV); mu = chemical potential
relative to the standard element (eV).
Independent road: the energy of a mixture of phases is minimised at given
element amounts. Its left and right slopes in the amount of an element are
the lowest and highest chemical potentials at which SrTiO3 is stable.
The enthalpies are rough typical values, rounded to 0.1 eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, brentq

SR, TI, O = 0, 1, 2
PEROVSKITE = np.array([1.0, 1.0, 3.0])
EV = const.e
KJ_PER_MOL = EV * const.N_A / 1000.0   # one eV per formula unit in kJ/mol


def slopes(phases, element, reservoir, mu_reservoir, step=0.01):
    """Left and right slope of the minimum energy at SrTiO3 composition."""
    counts = np.array([p[0] for p in phases.values()], dtype=float)
    energies = np.array([p[1] for p in phases.values()], dtype=float)
    cost = energies - mu_reservoir * counts[:, reservoir]
    kept = [i for i in range(3) if i != reservoir]

    def minimum(shift):
        amounts = PEROVSKITE.copy()
        amounts[element] += shift
        res = linprog(cost, A_eq=counts[:, kept].T, b_eq=amounts[kept],
                      method="highs")
        assert res.status == 0, res.message
        return res.fun

    centre = minimum(0.0)
    return ((centre - minimum(-step)) / step,
            (minimum(step) - centre) / step)


def width(phases, mu_o):
    low, high = slopes(phases, SR, O, mu_o)
    return high - low


def close(a, b, tol=1e-6):
    return abs(a - b) < tol


# ---------- rough input enthalpies, eV per formula unit ----------
H_SRO, H_TIO2, H_STO = -6.1, -9.8, -17.3
H_SRO2, H_TI2O3 = -6.6, -15.8
E_LAYER1, E_LAYER2 = -0.2, -0.3   # SrO + n SrTiO3 -> layered phase n

three = {"SrO": ((1, 0, 1), H_SRO), "TiO2": ((0, 1, 2), H_TIO2),
         "SrTiO3": ((1, 1, 3), H_STO)}
wider = dict(three)
wider.update({"Sr": ((1, 0, 0), 0.0), "Ti": ((0, 1, 0), 0.0),
              "SrO2": ((1, 0, 2), H_SRO2), "Ti2O3": ((0, 2, 3), H_TI2O3)})
layer1 = dict(wider)
layer1["Sr2TiO4"] = ((2, 1, 4), H_SRO + H_STO + E_LAYER1)
layer2 = dict(layer1)
layer2["Sr3Ti2O7"] = ((3, 2, 7), H_SRO + 2 * H_STO + E_LAYER2)

reaction = H_STO - H_SRO - H_TIO2
W = -reaction

# ---------- oxygen chemical potential from the ideal O2 gas ----------
T = 1000.0
TORR = const.atm / 760.0
P_GROWTH = 1e-6                    # Torr
BOND, WAVENUMBER = 1.21, 1580.0    # angstrom, 1/cm (rough)
kT_J = const.k * T
kT = kT_J / EV
mass_o = 16.0 * const.atomic_mass
mass_o2 = 2 * mass_o
inertia = 0.5 * mass_o * (BOND * const.angstrom) ** 2
theta_rot = const.hbar ** 2 / (2 * inertia * const.k)
theta_vib = const.h * const.c * 100 * WAVENUMBER / const.k
q_rot = T / (2 * theta_rot)
q_vib = 1 / (1 - np.exp(-theta_vib / T))


def log_translation(mass, pressure_pa):
    density = (2 * np.pi * mass * kT_J / const.h ** 2) ** 1.5
    return np.log(density * kT_J / pressure_pa)


def oxygen_mu(pressure_torr):
    logs = log_translation(mass_o2, pressure_torr * TORR)
    return -0.5 * kT * (logs + np.log(3 * q_rot * q_vib))


# partition-function factors against level sums and momentum quadrature
J = np.arange(1, 401, 2)           # only odd J occur in the O2 ground state
rot_sum = np.sum((2 * J + 1) * np.exp(-J * (J + 1) * theta_rot / T))
assert abs(rot_sum / q_rot - 1) < 2e-3   # classical limit, error theta/(3T)
vib_sum = np.sum(np.exp(-np.arange(200) * theta_vib / T))
assert abs(vib_sum / q_vib - 1) < 1e-10
integral = quad(lambda u: 4 * np.pi * u * u * np.exp(-u * u), 0, 12)[0]
density_quad = integral * (2 * mass_o2 * kT_J) ** 1.5 / const.h ** 3
assert close(np.log(density_quad * kT_J), log_translation(mass_o2, 1.0))

mu_o = oxygen_mu(P_GROWTH)
mu_o_atm = oxygen_mu(760.0)

# ---------- the window of the example ----------
sr_low, sr_high = slopes(wider, SR, O, mu_o)
ti_low, ti_high = slopes(wider, TI, O, mu_o)
assert close(sr_low, H_STO - H_TIO2 - mu_o)
assert close(sr_high, H_SRO - mu_o)
assert close(sr_high - sr_low, W)
assert close(ti_high, H_TIO2 - 2 * mu_o)
assert close(ti_high - ti_low, W)
assert close(sr_high + ti_low + 3 * mu_o, H_STO)
assert close(sr_low + ti_high + 3 * mu_o, H_STO)

# ---------- general law: random enthalpies, both signs of reaction ----------
rng = np.random.default_rng(7)
n_open = n_closed = 0
largest_error = 0.0
for _ in range(40):
    a, b = rng.uniform(-12, -2, 2)
    r = rng.uniform(-3, 1.5)
    trial = {"SrO": ((1, 0, 1), a), "TiO2": ((0, 1, 2), b),
             "SrTiO3": ((1, 1, 3), a + b + r)}
    found = width(trial, rng.uniform(-5, 0))
    largest_error = max(largest_error, abs(found - max(0.0, -r)))
    n_open += r < 0
    n_closed += r > 0
assert largest_error < 1e-6 and n_open > 5 and n_closed > 5

# ---------- elemental reference energies drop out of the width ----------
reference = np.array([-3.7, 5.2, -1.9])
shifted = {k: (n, h + np.dot(n, reference)) for k, (n, h) in wider.items()}
low_s, high_s = slopes(shifted, SR, O, mu_o + reference[O])
assert close(high_s - low_s, W)
assert close(high_s - sr_high, reference[SR])

# ---------- fixed titanium potential gives another width ----------
mu_ti_mid = 0.5 * (ti_low + ti_high)
low_t, high_t = slopes(three, SR, TI, mu_ti_mid)
width_fixed_ti = high_t - low_t
assert close(width_fixed_ti, 1.5 * W)


# ---------- oxygen range in which the full width survives ----------
def find_limit(full, cut):
    assert close(width(wider, full), W) and width(wider, cut) < W - 0.01
    for _ in range(24):
        middle = 0.5 * (full + cut)
        if width(wider, middle) > W - 1e-5:
            full = middle
        else:
            cut = middle
    return full


limit_high = find_limit(-2.0, 0.0)
limit_low = find_limit(-2.0, -4.5)
# the detection threshold of 1e-5 eV limits the accuracy here
assert close(limit_high, H_SRO2 - H_SRO, 1e-4)
assert close(limit_low, 2 * H_TIO2 - H_TI2O3, 1e-4)
assert limit_low < mu_o < mu_o_atm < limit_high
width_rich = width(wider, 0.0)
assert close(width_rich, W - (0.0 - (H_SRO2 - H_SRO)))
MU_POOR = -4.2
width_poor = width(wider, MU_POOR)
assert close(width_poor, W - 0.5 * ((2 * H_TIO2 - H_TI2O3) - MU_POOR))

# ---------- layered phases ----------
width_layer1 = width(layer1, mu_o)
width_layer2 = width(layer2, mu_o)
assert close(width_layer1, W + E_LAYER1)
assert close(width_layer2, W + min(E_LAYER1, E_LAYER2))
assert close(width(layer2, -3.0), width_layer2)

# ---------- temperature, pressure and rounding ----------
ENTROPY = 5.0                      # J/(mol K), rough size for the reaction
entropy_term = T * ENTROPY / 1000.0 / KJ_PER_MOL
warm = dict(wider)
warm["SrTiO3"] = ((1, 1, 3), H_STO - entropy_term)
width_warm = width(warm, mu_o)
assert close(width_warm, W + entropy_term)
V_STO, V_SRO, V_TIO2 = 60.0, 34.0, 31.0   # cubic angstrom, rough
volume_change = V_STO - V_SRO - V_TIO2
pv_term = abs(volume_change) * const.angstrom ** 3 * const.atm / EV
rounding = 0.0
for signs in np.ndindex(2, 2, 2):
    d = 0.05 * (2 * np.array(signs) - 1)
    moved = dict(wider)
    moved["SrO"] = ((1, 0, 1), H_SRO + d[0])
    moved["TiO2"] = ((0, 1, 2), H_TIO2 + d[1])
    moved["SrTiO3"] = ((1, 1, 3), H_STO + d[2])
    rounding = max(rounding, abs(width(moved, mu_o) - W))

# ---------- equilibrium Sr vapour pressure across the window ----------
mass_sr = 87.6 * const.atomic_mass


def vapour_mu(log_p):
    return -kT * log_translation(mass_sr, np.exp(log_p))


start = -30.0
end = brentq(lambda x: vapour_mu(x) - vapour_mu(start) - W, -30.0, 30.0)
pressure_ratio = np.exp(end - start)
assert abs(pressure_ratio / np.exp(W / kT) - 1) < 1e-6


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Rough inputs")
show("H(SrO)", H_SRO, "eV", ".1f")
show("H(TiO2)", H_TIO2, "eV", ".1f")
show("H(SrTiO3)", H_STO, "eV", ".1f")
show("H(SrO2)", H_SRO2, "eV", ".1f")
show("H(Ti2O3)", H_TI2O3, "eV", ".1f")
show("e_1, SrO + SrTiO3 -> Sr2TiO4", E_LAYER1, "eV", ".1f")
show("e_2, SrO + 2 SrTiO3 -> Sr3Ti2O7", E_LAYER2, "eV", ".1f")
show("temperature", T, "K", ".0f")
show("O2 pressure", P_GROWTH, "Torr", ".0e")
show("O2 bond length", BOND, "angstrom")
show("O2 vibration", WAVENUMBER, "1/cm", ".0f")
print("Oxygen gas")
show("k_B T", kT, "eV", ".4f")
show("log of translational factor", log_translation(
    mass_o2, P_GROWTH * TORR), "")
show("rotational factor", q_rot, "", ".1f")
show("vibrational factor", q_vib, "", ".3f")
show("mu_O at growth pressure", mu_o, "eV")
show("mu_O at 760 Torr, same temperature", mu_o_atm, "eV")
print("Window at growth conditions (slopes of minimum energy)")
show("reaction enthalpy", reaction, "eV")
show("mu_Sr at TiO2 edge", sr_low, "eV")
show("mu_Sr at SrO edge", sr_high, "eV")
show("mu_Ti at TiO2 edge", ti_high, "eV")
show("mu_Ti at SrO edge", ti_low, "eV")
show("width", sr_high - sr_low, "eV")
show("width converted", (sr_high - sr_low) * KJ_PER_MOL, "kJ/mol", ".0f")
show("Sr vapour pressure ratio", pressure_ratio, "", ".1e")
show("Sr width at fixed mu_Ti instead", width_fixed_ti, "eV")
print("Random-enthalpy test")
show("cases with open window", n_open, "", "d")
show("cases with closed window", n_closed, "", "d")
print("Limits and neglected effects")
show("full width needs mu_O above (Ti2O3)", limit_low, "eV")
show("full width needs mu_O below (SrO2)", limit_high, "eV")
show("width at mu_O = 0", width_rich, "eV")
show(f"width at mu_O = {MU_POOR} eV", width_poor, "eV")
show("width with Sr2TiO4", width_layer1, "eV")
show("width with Sr2TiO4 and Sr3Ti2O7", width_layer2, "eV")
show("rough reaction entropy, size", ENTROPY, "J/(mol K)", ".0f")
show("entropy term at growth temperature", entropy_term, "eV", ".3f")
show("rough reaction volume", volume_change, "cubic angstrom", ".0f")
show("pressure-volume term at 760 Torr", pv_term, "eV", ".1e")
show("largest error from rounding of inputs", rounding, "eV")
print("finished without a failed check")
```

Output:

```
Rough inputs
H(SrO): -6.1 eV
H(TiO2): -9.8 eV
H(SrTiO3): -17.3 eV
H(SrO2): -6.6 eV
H(Ti2O3): -15.8 eV
e_1, SrO + SrTiO3 -> Sr2TiO4: -0.2 eV
e_2, SrO + 2 SrTiO3 -> Sr3Ti2O7: -0.3 eV
temperature: 1000 K
O2 pressure: 1e-06 Torr
O2 bond length: 1.21 angstrom
O2 vibration: 1580 1/cm
Oxygen gas
k_B T: 0.0862 eV
log of translational factor: 39.25
rotational factor: 241.5
vibrational factor: 1.115
mu_O at growth pressure: -1.98 eV
mu_O at 760 Torr, same temperature: -1.10 eV
Window at growth conditions (slopes of minimum energy)
reaction enthalpy: -1.40 eV
mu_Sr at TiO2 edge: -5.52 eV
mu_Sr at SrO edge: -4.12 eV
mu_Ti at TiO2 edge: -5.84 eV
mu_Ti at SrO edge: -7.24 eV
width: 1.40 eV
width converted: 135 kJ/mol
Sr vapour pressure ratio: 1.1e+07
Sr width at fixed mu_Ti instead: 2.10 eV
Random-enthalpy test
cases with open window: 30
cases with closed window: 10
Limits and neglected effects
full width needs mu_O above (Ti2O3): -3.80 eV
full width needs mu_O below (SrO2): -0.50 eV
width at mu_O = 0: 0.90 eV
width at mu_O = -4.2 eV: 1.20 eV
width with Sr2TiO4: 1.20 eV
width with Sr2TiO4 and Sr3Ti2O7: 1.10 eV
rough reaction entropy, size: 5 J/(mol K)
entropy term at growth temperature: 0.052 eV
rough reaction volume: -5 cubic angstrom
pressure-volume term at 760 Torr: 3.2e-06 eV
largest error from rounding of inputs: 0.15 eV
finished without a failed check
```
